# Transverse Voltage without Magnetic Field in a Diagonally Cut Black-Phosphorus Channel: a program that tests the result

```python
"""Transverse field without magnetic field in an anisotropic channel.

Result under test: for current along n, at 45 degrees to the armchair (a)
and zigzag (z) axes, with no transverse current,
    E_t / E_n = (rho_z - rho_a) / (rho_z + rho_a) = 1/3 for rho_z = 2 rho_a.
n = (a + z)/sqrt(2) is the channel axis, t = (-a + z)/sqrt(2) points across.
rho: sheet resistivity (ohm per square), E: field, phi: potential.
Internal units are SI; printed units are given with each number.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

q, hbar, m0, kB = const.e, const.hbar, const.m_e, const.k


def rotation(theta):
    """Rows are n and t in the (a, z) basis; theta is the angle from a to n."""
    c, s = np.cos(theta), np.sin(theta)
    return np.array([[c, s], [-s, c]])


def rotate_tensor(principal, theta):
    R = rotation(theta)
    return R @ np.diag(principal) @ R.T


def solve_channel(nx, ny, sigma, voltage, depletion=0.0):
    """Finite elements: equipotential ends, insulating sides, square cells.

    The local conductivity is sigma * (1 - depletion * phi / voltage).
    Returns the potential at the nodes and the current through the contact.
    """
    K = np.zeros((4, 4))
    g = 0.5 / np.sqrt(3)
    for u in (0.5 - g, 0.5 + g):
        for v in (0.5 - g, 0.5 + g):
            grad = np.array([[-(1 - v), 1 - v, v, -v],
                             [-(1 - u), -u, u, 1 - u]])
            K += 0.25 * grad.T @ sigma @ grad
    node = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    cells = np.stack([node[:-1, :-1], node[1:, :-1],
                      node[1:, 1:], node[:-1, 1:]], axis=-1).reshape(-1, 4)
    rows = np.repeat(cells, 4, axis=1).ravel()
    cols = np.tile(cells, (1, 4)).ravel()
    phi = np.repeat(np.linspace(voltage, 0, nx + 1), ny + 1)
    free = node[1:-1].ravel()
    for _ in range(40 if depletion else 1):
        scale = 1 - depletion * phi[cells].mean(axis=1) / voltage
        data = (scale[:, None] * K.ravel()[None, :]).ravel()
        A = coo_matrix((data, (rows, cols)), shape=(phi.size,) * 2).tocsr()
        fixed = np.zeros_like(phi)
        fixed[node[0]] = voltage
        new = fixed.copy()
        new[free] = spsolve(A[free][:, free].tocsc(), -(A @ fixed)[free])
        change = np.max(np.abs(new - phi))
        phi = new
        if depletion and change < 1e-9 * voltage:
            break
    if depletion:
        assert change < 1e-7 * voltage
    current = (A @ phi)[node[0]].sum()
    return phi.reshape(nx + 1, ny + 1), current


# Round model parameters in the regime of few-layer p-type black phosphorus
T = 300.0
density = 5e16                    # holes per m^2
mu_a, mu_z = 0.04, 0.02           # m^2/Vs
mass_a, mass_z = 0.15 * m0, 1.0 * m0
length, width, current = 10e-6, 2e-6, 10e-6
oxide, eps_oxide, kappa_oxide = 20e-9, 3.9, 1.4
theta = np.pi / 4

rho_a, rho_z = 1 / (q * density * mu_a), 1 / (q * density * mu_z)
rho_n, rho_t = (rho_a + rho_z) / 2, (rho_z - rho_a) / 2
J = current / width
E_n, E_t = rho_n * J, rho_t * J
V_n, V_t = E_n * length, E_t * width
speed = J / (q * density)


# Open-circuit ratio obtained from the conductivity, for any cut angle
def ratio_from_sigma(angle, r):
    s = rotate_tensor([1.0, 1.0 / r], angle)
    return -s[1, 0] / s[1, 1]


def ratio_formula(angle, r):
    c, s = np.cos(angle), np.sin(angle)
    return (r - 1) * s * c / (c * c + r * s * s)


assert abs(ratio_from_sigma(theta, 2.0) - 1 / 3) < 1e-12
for angle in np.radians([10, 30, 45, 70, 120]):
    for r in (1.3, 2.0, 5.0):
        assert abs(ratio_from_sigma(angle, r) - ratio_formula(angle, r)) < 1e-12
best = minimize_scalar(lambda x: -ratio_from_sigma(x, 2.0),
                       bounds=(0.01, 1.5), method="bounded",
                       options={"xatol": 1e-9})
assert abs(np.tan(best.x) - 1 / np.sqrt(2)) < 1e-5
assert abs(-best.fun - 1 / (2 * np.sqrt(2))) < 1e-9

# Whole channel with ideal metal end contacts (no contact resistance)
sigma = rotate_tensor([1 / rho_a, 1 / rho_z], theta)
ny = 40
nx = int(round(ny * length / width))
h = width / ny
phi, I_fe = solve_channel(nx, ny, sigma, V_n)
mid = nx // 2
En_mid = np.trapezoid(phi[mid - 1] - phi[mid + 1], dx=1 / ny) / (2 * h) \
    if hasattr(np, "trapezoid") else \
    np.trapz(phi[mid - 1] - phi[mid + 1], dx=1 / ny) / (2 * h)
V_across = phi[:, 0] - phi[:, -1]
ratio_mid = V_across[mid] / width / En_mid
assert abs(ratio_mid - 1 / 3) < 2e-3
assert abs(En_mid * width / I_fe / rho_n - 1) < 3e-3
assert abs(V_across[mid] / I_fe / rho_t - 1) < 3e-3
assert I_fe > current              # ideal end contacts lower the resistance

# Decay of the contact disturbance along the channel
decay = width * np.sqrt(rho_a * rho_z) / (np.pi * rho_n)
deficit = 1 - V_across / (rho_t * I_fe)
i1, i2 = int(1.25 * ny), int(1.75 * ny)
assert deficit[i1] > deficit[i2] > 0
decay_fe = (i2 - i1) * h / np.log(deficit[i1] / deficit[i2])
# tolerance covers faster modes and the far contact, each of order 1 percent
assert abs(decay_fe / decay - 1) < 0.05

# A square channel: contacts suppress the transverse voltage
phi_sq, _ = solve_channel(ny, ny, sigma, V_n)
ratio_square = (phi_sq[ny // 2, 0] - phi_sq[ny // 2, -1]) / V_n
assert 0 < ratio_square < 0.9 / 3

# Strong density variation along the channel leaves the local ratio intact
phi_v, _ = solve_channel(nx, ny, sigma, V_n, depletion=0.5)


def local_field(p, i, j):
    return np.array([p[i - 1, j] - p[i + 1, j],
                     p[i, j - 1] - p[i, j + 1]]) / (2 * h)


f_mid = local_field(phi_v, mid, ny // 2)
f_1 = local_field(phi_v, nx // 4, ny // 2)
f_3 = local_field(phi_v, 3 * nx // 4, ny // 2)
ratio_varied = f_mid[1] / f_mid[0]
field_change = max(f_1[0], f_3[0]) / min(f_1[0], f_3[0])
assert field_change > 1.2
assert abs(ratio_varied - 1 / 3) < 5e-3


# Carrier dynamics with anisotropic mass and friction, starting from rest
def drift(field, B, time_ps=10.0):
    """Velocity (m/s) along n and t; B points along n cross t."""
    M = rotate_tensor([mass_a, mass_z], theta)
    friction = q * rotate_tensor([1 / mu_a, 1 / mu_z], theta)
    magnetic = q * B * np.array([[0.0, 1.0], [-1.0, 0.0]])
    G = np.zeros((3, 3))
    G[:2, :2] = np.linalg.solve(M, magnetic - friction) * 1e-12
    G[:2, 2] = np.linalg.solve(M, q * np.array(field)) * 1e-15
    return expm(G * time_ps)[:2, 2] * 1e3


v_open = drift([E_n, E_t], 0.0)
assert abs(v_open[0] / speed - 1) < 1e-8 and abs(v_open[1] / speed) < 1e-8
v_side = drift([E_n, 0.0], 0.0)
side_ratio = v_side[1] / v_side[0]
assert abs(side_ratio + 1 / 3) < 1e-8
B_equal = (1 / mu_z - 1 / mu_a) / 2
v_cancel = drift([E_n, 0.0], -B_equal)
v_double = drift([E_n, 2 * E_t], B_equal)
assert abs(v_cancel[1] / speed) < 1e-8 and abs(v_double[1] / speed) < 1e-8

# Sizes of neglected effects
probe_offset = 50e-9
v_sat = 5e4                       # rough saturation velocity, m/s
B_earth = 5e-5                    # rough, tesla
overdrive = q * density * oxide / (eps_oxide * const.epsilon_0)
dos = np.sqrt(mass_a * mass_z) / (np.pi * hbar**2)
fermi = kB * T * np.log(np.expm1(density / (dos * kB * T)))
path_a = np.sqrt(kB * T / mass_a) * mu_a * mass_a / q
path_z = np.sqrt(kB * T / mass_z) * mu_z * mass_z / q
heating = V_n * current / (length * width) * oxide / kappa_oxide
barrier, mass_tunnel = 3.0 * q, 0.4 * m0
oxide_field = overdrive / oxide
assert overdrive * q > barrier    # triangular barrier applies
tunnel_exponent = 4 * np.sqrt(2 * mass_tunnel) * barrier**1.5 \
    / (3 * hbar * q * oxide_field)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", T, "K")
show("hole density", density * 1e-4, "cm^-2")
show("mobility armchair", mu_a * 1e4, "cm2/Vs")
show("mobility zigzag", mu_z * 1e4, "cm2/Vs")
show("channel length", length * 1e6, "um")
show("channel width", width * 1e6, "um")
show("current", current * 1e6, "uA")
show("rho armchair", rho_a, "ohm/sq", ".1f")
show("rho zigzag", rho_z, "ohm/sq", ".1f")
show("rho longitudinal", rho_n, "ohm/sq", ".1f")
show("rho transverse", rho_t, "ohm/sq", ".1f")
show("current per width", J, "uA/um")
show("longitudinal field", E_n * 1e-2, "V/cm", ".2f")
show("transverse field", E_t * 1e-2, "V/cm", ".2f")
show("field ratio", E_t / E_n, "", ".6f")
show("field tilt from current", np.degrees(np.arctan2(E_t, E_n)), "deg", ".2f")
show("longitudinal voltage", V_n * 1e3, "mV", ".2f")
show("transverse voltage", V_t * 1e3, "mV", ".2f")
show("finite-element ratio at mid-channel", ratio_mid, "", ".5f")
show("finite-element current at same voltage", I_fe * 1e6, "uA", ".3f")
show("contact decay length, formula", decay * 1e6, "um")
show("contact decay length, finite elements", decay_fe * 1e6, "um")
show("square channel: (V_t/W)/(V_n/L) at middle", ratio_square, "", ".4f")
show("ratio with strong density variation", ratio_varied, "", ".5f")
show("its field change, quarter points", field_change, "(factor)")
show("steady sideways drift v_t/v_n at zero transverse field", side_ratio, "", ".5f")
show("angle of largest ratio, from armchair", np.degrees(best.x), "deg", ".2f")
show("largest ratio", -best.fun, "", ".5f")
show("magnetic field for equal Hall signal, energy-independent scattering", B_equal, "T")
show("Earth field assumed (rough)", B_earth * 1e4, "G")
show("Earth-field Hall signal / transverse signal", B_earth / B_equal, "", ".1e")
show("ratio if cut at 43 deg", ratio_from_sigma(np.radians(43), 2), "", ".4f")
show("ratio if cut at 47 deg", ratio_from_sigma(np.radians(47), 2), "", ".4f")
show("ratio if rho_z/rho_a = 1.8", ratio_from_sigma(theta, 1.8), "", ".4f")
show("ratio if rho_z/rho_a = 2.2", ratio_from_sigma(theta, 2.2), "", ".4f")
show("probe offset along channel", probe_offset * 1e9, "nm")
show("false voltage from offset", E_n * probe_offset * 1e3, "mV", ".3f")
show("false voltage / transverse voltage", E_n * probe_offset / V_t, "", ".4f")
show("drift speed", speed * 100, "cm/s", ".3e")
show("saturation speed assumed (rough)", v_sat * 100, "cm/s", ".1e")
show("drift / saturation speed", speed / v_sat, "", ".4f")
show("oxide thickness", oxide * 1e9, "nm")
show("gate overdrive for this density", overdrive, "V", ".3f")
show("density change along channel", 100 * V_n / overdrive, "%", ".2f")
show("oxide field", oxide_field * 1e-8, "MV/cm", ".3f")
show("tunnel barrier assumed (rough)", barrier / q, "eV")
show("tunnel mass assumed (rough)", mass_tunnel / m0, "m_e")
show("tunnelling exponent (factor exp(-x)), x", tunnel_exponent, "", ".1f")
show("hole mass armchair (rough)", mass_a / m0, "m_e")
show("hole mass zigzag (rough)", mass_z / m0, "m_e")
show("Fermi level inside valence band, one parabolic subband, rough masses", fermi / q * 1e3, "meV", ".2f")
show("thermal energy kT", kB * T / q * 1e3, "meV", ".2f")
show("mean free path armchair, thermal estimate", path_a * 1e9, "nm", ".2f")
show("mean free path zigzag, thermal estimate", path_z * 1e9, "nm", ".2f")
show("oxide thermal conductivity assumed", kappa_oxide, "W/(m K)")
show("heating across oxide", heating * 1e3, "mK", ".2f")
print("all assertions hold")
```

Printed output:

```
temperature: 300 K
hole density: 5e+12 cm^-2
mobility armchair: 400 cm2/Vs
mobility zigzag: 200 cm2/Vs
channel length: 10 um
channel width: 2 um
current: 10 uA
rho armchair: 3120.8 ohm/sq
rho zigzag: 6241.5 ohm/sq
rho longitudinal: 4681.1 ohm/sq
rho transverse: 1560.4 ohm/sq
current per width: 5 uA/um
longitudinal field: 234.06 V/cm
transverse field: 78.02 V/cm
field ratio: 0.333333
field tilt from current: 18.43 deg
longitudinal voltage: 234.06 mV
transverse voltage: 15.60 mV
finite-element ratio at mid-channel: 0.33319
finite-element current at same voltage: 10.126 uA
contact decay length, formula: 0.6002 um
contact decay length, finite elements: 0.6042 um
square channel: (V_t/W)/(V_n/L) at middle: 0.2329
ratio with strong density variation: 0.33311
its field change, quarter points: 1.368 (factor)
steady sideways drift v_t/v_n at zero transverse field: -0.33333
angle of largest ratio, from armchair: 35.26 deg
largest ratio: 0.35355
magnetic field for equal Hall signal, energy-independent scattering: 12.5 T
Earth field assumed (rough): 0.5 G
Earth-field Hall signal / transverse signal: 4.0e-06
ratio if cut at 43 deg: 0.3404
ratio if cut at 47 deg: 0.3250
ratio if rho_z/rho_a = 1.8: 0.2857
ratio if rho_z/rho_a = 2.2: 0.3750
probe offset along channel: 50 nm
false voltage from offset: 1.170 mV
false voltage / transverse voltage: 0.0750
drift speed: 6.242e+04 cm/s
saturation speed assumed (rough): 5.0e+06 cm/s
drift / saturation speed: 0.0125
oxide thickness: 20 nm
gate overdrive for this density: 4.640 V
density change along channel: 5.04 %
oxide field: 2.320 MV/cm
tunnel barrier assumed (rough): 3 eV
tunnel mass assumed (rough): 0.4 m_e
tunnelling exponent (factor exp(-x)), x: 96.8
hole mass armchair (rough): 0.15 m_e
hole mass zigzag (rough): 1 m_e
Fermi level inside valence band, one parabolic subband, rough masses: 21.59 meV
thermal energy kT: 25.85 meV
mean free path armchair, thermal estimate: 5.94 nm
mean free path zigzag, thermal estimate: 7.67 nm
oxide thermal conductivity assumed: 1.4 W/(m K)
heating across oxide: 1.67 mK
all assertions hold
```
